# Knudsen rise and Gurzhi fall from a channel integral equation: a numerical check

```python
"""Resistance of a 2D channel with momentum-conserving collisions.

Result under test: the local mean free path Lam(y), 0 < y < W, obeys
  Lam(y) = int_0^W K(|y-y'|) [1 + Lam(y')/l_ee] dy',
  K(s) = (2/pi) int_0^{pi/2} cos(phi)^2/sin(phi) exp(-s/(l sin(phi))) dphi,
with 1/l = 1/l_mr + 1/l_ee and diffuse walls. Its mean L_eff gives
  R = hbar k_F length / (n e^2 W L_eff).
R first rises with collisions (Knudsen) if l_mr/W is above a critical
ratio, and falls at small l_ee (Gurzhi), with wall slip length (2/pi) l.
Symbols: l_mr momentum-relaxing path, l_ee momentum-conserving path,
phi angle of the velocity to the channel axis, W width.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, solve_toeplitz
from scipy.optimize import brentq, minimize_scalar

PI = np.pi


def graded_angles(count):
    """Gauss rule on (0, pi/2), dense at grazing angles."""
    x, g = np.polynomial.legendre.leggauss(count)
    t = (x + 1) / 2
    return PI / 2 * t**2, PI / 2 * t * g


PHI, WPHI = graded_angles(200)


def profile(l_ee, l_mr, width, cells=800):
    """Galerkin solution of the integral equation: cell means of Lam."""
    rate_ee = 1 / l_ee
    l = 1 / (1 / l_mr + rate_ee)
    h = width / cells
    s = np.sin(PHI)
    a = h / (l * s)
    weight = 2 / PI * WPHI * np.cos(PHI)**2 * l**2 * s / h
    column = np.empty(cells)
    column[0] = np.sum(weight * 2 * (a + np.expm1(-a)))
    steps = np.arange(cells - 1)
    column[1:] = np.exp(-np.outer(steps, a)) @ (weight * np.expm1(-a)**2)
    sums = np.cumsum(column)
    source = sums + sums[::-1] - column[0]
    if rate_ee == 0:
        return source
    matrix_column = -rate_ee * column
    matrix_column[0] += 1
    return solve_toeplitz(matrix_column, source)


def mean_path(l_ee, l_mr, width, cells=800):
    return profile(l_ee, l_mr, width, cells).mean()


def kinetic(l_ee, l_mr, width, specular=0.0, kept=(1,), edge=0.1, n=40):
    """Boltzmann equation on discrete angles, exact eigenmodes in y.

    kept: harmonics cos(m phi) that l_ee collisions do not relax.
    Returns parts of L_eff from angles below and above edge (radians).
    """
    x, g = np.polynomial.legendre.leggauss(n)
    bounds = [(0, edge), (edge, PI / 2)]
    phi = np.concatenate([(b - a) * (x + 1) / 2 + a for a, b in bounds])
    w = np.concatenate([(b - a) * g / 2 for a, b in bounds])
    half = 2 * n
    sine = np.concatenate([np.sin(phi), -np.sin(phi)])
    amp = np.tile(np.sqrt(2 * w / PI), 2)
    angle = np.tile(phi, 2)
    rate_ee = 1 / l_ee
    collision = np.eye(2 * half) * (1 / l_mr + rate_ee)
    for m in kept:
        u = amp * np.cos(m * angle)
        collision -= rate_ee * np.outer(u, u)
    drift = amp * np.cos(angle)
    mu, vec = eigh(np.diag(sine), collision)
    decay = np.exp(-width / np.abs(mu))
    at_0 = vec * np.where(mu > 0, 1, decay)
    at_w = vec * np.where(mu > 0, decay, 1)
    system = np.vstack([at_0[:half] - specular * at_0[half:],
                        at_w[half:] - specular * at_w[:half]])
    coef = np.linalg.solve(system, -(1 - specular) * l_mr * drift)
    mean = l_mr * drift + vec @ (coef * np.abs(mu) * (1 - decay) / width)
    part = (drift * mean).reshape(2, 2, n).sum(axis=(0, 2))
    return part


def no_ee_path(l_mr, width):
    """L_eff without l_ee collisions, by quadrature over angle."""
    def f(p):
        lam = l_mr * np.sin(p)
        return np.cos(p)**2 * (1 + lam / width * np.expm1(-width / lam))
    return l_mr * 4 / PI * quad(f, 0, PI / 2, epsabs=1e-11, limit=300)[0]


def initial_slope(l_mr, width=1.0):
    """dL_eff/d(1/l_ee) at l_ee = infinity, by quadrature."""
    x, g = np.polynomial.legendre.leggauss(120)
    y, wy = width * (x + 1) / 2, g / 2
    lam = l_mr * np.sin(PHI)
    up = -l_mr * np.expm1(-y[:, None] / lam)
    down = -l_mr * np.expm1(-(width - y[:, None]) / lam)
    wt = 2 / PI * WPHI * np.cos(PHI)**2
    returned = wy @ ((up + down) @ wt)**2
    lost = wy @ ((2 * up * down) @ wt)
    return returned - lost


SLIP = 2 / PI


def hydro_path(l_ee, l_mr, width):
    """Viscous flow with wall slip."""
    l = 1 / (1 / l_ee + 1 / l_mr)
    d = np.sqrt(l * l_mr) / 2
    t = np.tanh(width / (2 * d))
    return l_mr * (1 - 2 * d / width * t / (1 + SLIP * l * t / d))


# ---- integral equation against the discrete-angle Boltzmann equation
worst = 0.0
for l_mr_t in (0.5, 3.0, 10.0):
    for l_ee_t in (0.1, 0.5, 2.0, 20.0):
        a_val = mean_path(l_ee_t, l_mr_t, 1.0)
        b_val = kinetic(l_ee_t, l_mr_t, 1.0).sum()
        worst = max(worst, abs(a_val / b_val - 1))
assert worst < 3e-4, worst

# ---- limit without l_ee collisions, and its logarithmic form
for l_mr_t in (0.5, 8.0):
    ref = no_ee_path(l_mr_t, 1.0)
    assert abs(mean_path(np.inf, l_mr_t, 1.0) / ref - 1) < 1e-4
log_form = 2 / PI * (np.log(2 * 200.0) + 0.5 - np.euler_gamma)
assert abs(log_form / no_ee_path(200.0, 1.0) - 1) < 3e-3

# ---- initial slope against a central difference of the solver
dq = 1e-4
diff = (mean_path(1 / dq, 8.0, 1.0) - mean_path(-1 / dq, 8.0, 1.0)) / (2 * dq)
assert abs(diff / initial_slope(8.0) - 1) < 5e-3

# ---- one sign change of the slope: the critical ratio l_mr/W
ratios = np.geomspace(0.1, 50, 40)
signs = np.sign([initial_slope(r) for r in ratios])
assert signs[0] > 0 and signs[-1] < 0
assert np.count_nonzero(np.diff(signs)) == 1
critical = brentq(initial_slope, 0.1, 50)
wide = [mean_path(v, 0.5, 1.0) for v in np.geomspace(100, 0.05, 20)]
assert np.all(np.diff(wide) > 0)

# ---- kernel transform and slip coefficient
for k in (0.3, 1.0, 4.0):
    num = 4 / PI * quad(lambda p: np.cos(p)**2 / (1 + (k * np.sin(p))**2),
                        0, PI / 2)[0]
    assert abs(num - 2 * (np.sqrt(1 + k * k) - 1) / k**2) < 1e-9


def slip_integrand(t):
    root = np.sqrt(1 + t * t)
    return 2 * np.log1p(t * t / (1 + root)**2) / t**2


slip_integral = (quad(slip_integrand, 0, 1)[0]
                 + quad(slip_integrand, 1, np.inf)[0])
assert abs(1 - slip_integral / PI - SLIP) < 1e-7


def excess(l):
    """L_eff - W^2/(3 l) for l_mr = infinity, W = 1, extrapolated in h."""
    fine = mean_path(l, np.inf, 1.0, 2000)
    coarse = mean_path(l, np.inf, 1.0, 1000)
    return (4 * fine - coarse) / 3 - 1 / (3 * l)


slip_measured = (2 * excess(0.03) - excess(0.06)) / 2
assert abs(slip_measured - SLIP) < 3e-3, slip_measured
hydro_error = hydro_path(0.05, 20.0, 1.0) / mean_path(0.05, 20.0, 1.0) - 1
assert abs(hydro_error) < 0.02, hydro_error

# ---- worked example: GaAs wire, rough typical values, lengths in um
density = 2.5e15            # 1/m^2
mobility = 400.0            # m^2/(V s)
mass = 0.067 * sc.m_e
W, LENGTH = 4.0, 120.0      # um
k_f = np.sqrt(2 * PI * density)
v_f = sc.hbar * k_f / mass
e_f = (sc.hbar * k_f)**2 / (2 * mass)
L_MR = sc.hbar * k_f * mobility / sc.e * 1e6


def ee_path(temp):
    """Phase-space estimate of l_ee in um."""
    if temp == 0:
        return np.inf
    return v_f * sc.hbar * e_f / (sc.k * temp)**2 * 1e6


def resistance(path_um):
    return (sc.hbar * k_f / (density * sc.e**2)
            * LENGTH / (W * path_um * 1e-6))


temps = (0, 1, 2, 3, 4, 5, 7, 10, 15, 20)
table = []
for temp in temps:
    lam = profile(ee_path(temp), L_MR, W)
    table.append((temp, ee_path(temp), lam.mean(), resistance(lam.mean()),
                  lam[len(lam) // 2] / lam.mean()))
r_zero, r_hot = table[0][3], table[-1][3]

best = minimize_scalar(lambda z: mean_path(np.exp(z), L_MR, W),
                       bounds=(np.log(0.3), np.log(300)), method="bounded",
                       options={"xatol": 1e-5})
l_peak = np.exp(best.x)
r_peak = resistance(best.fun)
t_peak = np.sqrt(v_f * sc.hbar * e_f * 1e6 / l_peak) / sc.k
scan = [mean_path(v, L_MR, W) for v in np.geomspace(300, 0.3, 40)]
turns = np.count_nonzero(np.diff(np.sign(np.diff(scan))))
assert L_MR / W > critical and turns == 1
assert r_peak > r_zero > r_hot

# electrons near the axis lose, the others gain, from 0 K to the peak
cut = np.radians(15)
near_0, far_0 = kinetic(np.inf, L_MR, W, edge=cut)
near_p, far_p = kinetic(l_peak, L_MR, W, edge=cut)
assert near_p < near_0 and far_p > far_0
assert abs((near_p + far_p) / best.fun - 1) < 3e-4

conv = [mean_path(ee_path(20), L_MR, W, c) for c in (200, 400, 800)]
order_ratio = (conv[0] - conv[1]) / (conv[1] - conv[2])
assert 3 < order_ratio < 5.5, order_ratio

# ---- size of neglected effects
grid = np.geomspace(300, 0.3, 60)
spec_0 = resistance(kinetic(np.inf, L_MR, W, specular=0.5).sum())
spec_all = [resistance(kinetic(v, L_MR, W, specular=0.5).sum()) for v in grid]
spec_max = max(spec_0, max(spec_all))
spec_hot = resistance(kinetic(ee_path(20), L_MR, W, specular=0.5).sum())
odd = {t: resistance(kinetic(ee_path(t), L_MR, W, kept=(1, 3, 5, 7)).sum())
       for t in (10, 20)}

deform, rho, sound, thick = 8 * sc.e, 5300.0, 5200.0, 10e-9  # rough GaAs


def phonon_path(temp):
    """Deformation-potential path, equipartition, in um."""
    rate = mass * deform**2 * sc.k * temp / (sc.hbar**3 * rho * sound**2)
    return v_f * thick / rate * 1e6


def with_phonons(temp, factor=1.0):
    l_mr = 1 / (1 / L_MR + factor / phonon_path(temp))
    return resistance(mean_path(ee_path(temp), l_mr, W))


emission = sc.hbar * sound * 2 * k_f / (2 * sc.k * 20)
contact = sc.h / (2 * sc.e**2) * PI / (k_f * W * 1e-6)

print(f"largest gap integral eq. / discrete angles: {worst:.1e}")
print(f"critical l_mr/W for a Knudsen rise: {critical:.3f}")
print(f"slip coefficient, solver: {slip_measured:.4f}; 2/pi: {SLIP:.4f}")
print(f"hydro formula error, l_ee=0.05W, l_mr=20W: {100*hydro_error:.2f} %")
print(f"density {density*1e-4:.2e} cm^-2, mobility {mobility*1e4:.1e} cm2/Vs")
print(f"width {W:.1f} um, length {LENGTH:.0f} um, mass {mass/sc.m_e:.3f} m_e")
print(f"k_F {k_f*1e-9:.4f} 1/nm, v_F {v_f:.3e} m/s")
print(f"E_F {e_f/sc.e*1e3:.2f} meV, l_mr {L_MR:.2f} um, l_mr/W {L_MR/W:.2f}")
print("T(K)  l_ee(um)  L_eff(um)  R(ohm)  centre/mean of Lam")
for row in table:
    print("{:4d} {:9.2f} {:9.3f} {:9.1f} {:8.3f}".format(*row))
print(f"peak: l_ee {l_peak:.2f} um, l_ee/W {l_peak/W:.2f}, T {t_peak:.2f} K")
print(f"peak: L_eff {best.fun:.3f} um, R {r_peak:.1f} ohm")
print(f"Knudsen rise from 0 K: {100*(r_peak/r_zero-1):.1f} %")
print(f"Gurzhi fall, peak to 20 K: {100*(1-r_hot/r_peak):.1f} %")
print(f"peak T if l_ee is half / twice the estimate: "
      f"{t_peak/np.sqrt(2):.2f} / {t_peak*np.sqrt(2):.2f} K")
print(f"L_eff from within 15 deg of axis, 0 K: {near_0:.3f} um")
print(f"  same at peak: {near_p:.3f} um")
print(f"L_eff from other angles, 0 K: {far_0:.3f} um, peak: {far_p:.3f} um")
print(f"hydro formula with slip, 20 K: "
      f"{resistance(hydro_path(ee_path(20), L_MR, W)):.1f} ohm")
print("L_eff at 20 K, 200/400/800 cells: "
      + " ".join(f"{v:.5f}" for v in conv) + " um")
print(f"ratio of successive changes: {order_ratio:.2f}")
print(f"half-specular walls: R(0) {spec_0:.1f}, max {spec_max:.1f}, "
      f"R(20 K) {spec_hot:.1f} ohm")
print(f"odd m=3,5,7 unrelaxed by l_ee: R(10 K) {odd[10]:.1f}, "
      f"R(20 K) {odd[20]:.1f} ohm")
print(f"phonon inputs: {deform/sc.e:.0f} eV, {rho:.0f} kg/m3, "
      f"{sound:.0f} m/s, {thick*1e9:.0f} nm")
print(f"phonon path, lattice at 10 / 20 K: {phonon_path(10):.1f} / "
      f"{phonon_path(20):.1f} um")
print(f"R with that lattice, 10 / 20 K: {with_phonons(10):.1f} / "
      f"{with_phonons(20):.1f} ohm")
print(f"cold lattice, 20 K electrons: rate factor {emission:.3f}, "
      f"R {with_phonons(20, emission):.1f} ohm")
print(f"ballistic contact resistance: {contact:.1f} ohm")
print(f"transverse modes k_F W/pi: {k_f*W*1e-6/PI:.0f}")
print(f"kT/E_F at peak: {sc.k*t_peak/e_f:.3f}, at 20 K: {sc.k*20/e_f:.3f}")
print("no test failed")
```

It prints:

```
largest gap integral eq. / discrete angles: 3.0e-05
critical l_mr/W for a Knudsen rise: 1.340
slip coefficient, solver: 0.6370; 2/pi: 0.6366
hydro formula error, l_ee=0.05W, l_mr=20W: -0.23 %
density 2.50e+11 cm^-2, mobility 4.0e+06 cm2/Vs
width 4.0 um, length 120 um, mass 0.067 m_e
k_F 0.1253 1/nm, v_F 2.166e+05 m/s
E_F 8.93 meV, l_mr 33.00 um, l_mr/W 8.25
T(K)  l_ee(um)  L_eff(um)  R(ohm)  centre/mean of Lam
   0       inf     7.096     870.7    1.064
   1    171.46     6.948     889.3    1.068
   2     42.86     6.651     929.0    1.077
   3     19.05     6.396     966.0    1.089
   4     10.72     6.246     989.2    1.104
   5      6.86     6.202     996.3    1.120
   7      3.50     6.369     970.1    1.154
  10      1.71     7.078     872.9    1.205
  15      0.76     8.971     688.8    1.279
  20      0.43    11.232     550.1    1.328
peak: l_ee 6.96 um, l_ee/W 1.74, T 4.96 K
peak: L_eff 6.202 um, R 996.3 ohm
Knudsen rise from 0 K: 14.4 %
Gurzhi fall, peak to 20 K: 44.8 %
peak T if l_ee is half / twice the estimate: 3.51 / 7.02 K
L_eff from within 15 deg of axis, 0 K: 4.624 um
  same at peak: 2.923 um
L_eff from other angles, 0 K: 2.472 um, peak: 3.279 um
hydro formula with slip, 20 K: 554.4 ohm
L_eff at 20 K, 200/400/800 cells: 11.22810 11.23131 11.23212 um
ratio of successive changes: 3.95
half-specular walls: R(0) 487.2, max 546.3, R(20 K) 419.8 ohm
odd m=3,5,7 unrelaxed by l_ee: R(10 K) 591.6, R(20 K) 407.7 ohm
phonon inputs: 8 eV, 5300 kg/m3, 5200 m/s, 10 nm
phonon path, lattice at 10 / 20 K: 26.3 / 13.1 um
R with that lattice, 10 / 20 K: 1104.7 / 1051.8 ohm
cold lattice, 20 K electrons: rate factor 0.249, R 675.8 ohm
ballistic contact resistance: 80.9 ohm
transverse modes k_F W/pi: 160
kT/E_F at peak: 0.048, at 20 K: 0.193
no test failed
```
